**Hydrogen-abstraction barrier from two crossing parabolas**

Two parabolic diabats of equal curvature k, with minima a distance d apart and reaction energy H (negative when exothermic), cross at the barrier E0(1 + H/(4E0))², where E0 = kd²/8 and |H| ≤ 4E0. The program finds the crossing by root search and the barrier also from the lower envelope on a grid. It asserts that both agree with the formula, that the slope equals the relative position of the crossing, and that this slope is one half at H = 0. It also asserts the reverse barrier, the error of the straight line, the sensitivity to E0, the slope for unequal curvatures, and the absence of a barrier at one point beyond the exothermic limit. For constant electronic coupling it diagonalizes 2×2 matrices and confirms the lowered intrinsic barrier and the slope of one half against the actual reaction energy. With E0 = 0.5 eV and rough reaction energies for a SiCOH film, the output gives barriers of 0.451, 0.405, 0.180 and 0.031 eV for O, H, OH and F radicals. It also sizes a spread in E0, the C–H zero-point energy (0.18 eV) and tunnelling at 300 K. The tunnelling factor of about 11 is semiclassical and rests on an assumed barrier quantum of 0.18 eV. It is very sensitive to this value and would be roughly 100 at 0.25 eV.

## Verification by program

```python
"""
Result under test: two parabolas of equal curvature k, minima a distance d
apart, product minimum higher by H (negative = exothermic), cross at
    barrier = E0 * (1 + H/(4 E0))**2,   E0 = k d^2 / 8,   for |H| <= 4 E0,
and d(barrier)/dH = (crossing position)/d, which is 1/2 at H = 0.
Energies in eV, lengths in nm, curvatures in eV/nm^2.
Example: H abstraction from methyl groups of a SiCOH low-k film by radicals.
All material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

EV = const.e
curvature = 1600.0
distance = 0.05
temperature = 300.0
kT = const.k * temperature / EV
E0 = curvature * distance**2 / 8
radicals = {"O": -0.1, "H": -0.2, "OH": -0.8, "F": -1.5}


def barrier_formula(H, intrinsic):
    return intrinsic * (1 + H / (4 * intrinsic))**2


def crossing(H, k1=curvature, k2=curvature, d=distance):
    """Root search for the crossing; returns position, forward and
    reverse barriers, each measured on its own parabola."""
    def reactant(x):
        return 0.5 * k1 * x**2

    def product(x):
        return 0.5 * k2 * (x - d)**2 + H
    x = brentq(lambda t: reactant(t) - product(t), 0, d, xtol=1e-15)
    return x, reactant(x), product(x) - H


def envelope_barrier(H):
    """Highest point of the lower envelope from reactant to product
    geometry, relative to the envelope at the reactant geometry."""
    x = np.linspace(0, distance, 200001)
    lower = np.minimum(0.5 * curvature * x**2,
                       0.5 * curvature * (x - distance)**2 + H)
    return lower.max() - lower[0]


# --- barrier, reverse barrier, slope and range of validity
step = 1e-4
for H in (-1.9, -1.5, -0.8, -0.1, 0.0, 0.6, 1.7):
    x, forward, reverse = crossing(H)
    assert abs(forward - barrier_formula(H, E0)) < 1e-9
    assert abs(reverse - barrier_formula(-H, E0)) < 1e-9
    # grid spacing times the steepest slope is 2e-5 eV
    assert abs(envelope_barrier(H) - barrier_formula(H, E0)) < 3e-5
    slope = (crossing(H + step)[1] - crossing(H - step)[1]) / (2 * step)
    assert abs(slope - x / distance) < 1e-7
    assert abs(slope - 0.5 * (1 + H / (4 * E0))) < 1e-7
    straight_line_error = forward - (E0 + H / 2)
    assert abs(straight_line_error - H**2 / (16 * E0)) < 1e-9
slope_neutral = (crossing(step)[1] - crossing(-step)[1]) / (2 * step)
assert abs(slope_neutral - 0.5) < 1e-7
H_beyond = -2.4
beyond_true = envelope_barrier(H_beyond)
beyond_formula = barrier_formula(H_beyond, E0)
assert beyond_true < 1e-12 and beyond_formula > 0.01

# --- sensitivity to the intrinsic barrier, via a change of curvature


def barrier_for_intrinsic(H, intrinsic):
    k = 8 * intrinsic / distance**2
    return crossing(H, k, k)[1]


for H in radicals.values():
    numeric = (barrier_for_intrinsic(H, E0 + step)
               - barrier_for_intrinsic(H, E0 - step)) / (2 * step)
    assert abs(numeric - (1 - (H / (4 * E0))**2)) < 1e-6

# --- unequal curvatures
ratio = 1.6
k_product = ratio * curvature
slope_unequal = (crossing(step, curvature, k_product)[1]
                 - crossing(-step, curvature, k_product)[1]) / (2 * step)
assert abs(slope_unequal - 1 / (1 + np.sqrt(ratio))) < 1e-6

# --- electronic coupling: stiff diabats, same effective intrinsic barrier
k_stretch = 3000.0
E_cross = k_stretch * distance**2 / 8
lam = 4 * E_cross
coupling = 2 * E_cross * (1 - np.sqrt(E0 / E_cross))
q_grid = np.linspace(-0.2, 1.2, 7001)


def coupled(H):
    """Barrier and reaction energy on the lower eigenvalue; also the
    reduced positions of reactant minimum and barrier top."""
    m = np.empty((q_grid.size, 2, 2))
    m[:, 0, 0] = lam * q_grid**2
    m[:, 1, 1] = lam * (q_grid - 1)**2 + H
    m[:, 0, 1] = m[:, 1, 0] = coupling
    low = np.linalg.eigvalsh(m)[:, 0]
    is_min = (low[1:-1] < low[:-2]) & (low[1:-1] <= low[2:])
    minima = np.where(is_min)[0] + 1
    assert len(minima) == 2
    a, b = minima
    top = a + np.argmax(low[a:b + 1])
    return low[top] - low[a], low[b] - low[a], q_grid[a], q_grid[top]


assert abs(coupled(0.0)[0] - E0) < 1e-6
plus, minus = coupled(0.02), coupled(-0.02)
slope_diabatic = (plus[0] - minus[0]) / 0.04
slope_actual = (plus[0] - minus[0]) / (plus[1] - minus[1])
assert abs(slope_diabatic
           - 0.5 * np.sqrt(1 - (2 * coupling / lam)**2)) < 1e-3
assert abs(slope_actual - 0.5) < 1e-4
# stationary points: reduced position equals weight of the product diabat
H_test = -0.8
for q in coupled(H_test)[2:]:
    m = np.array([[lam * q**2, coupling],
                  [coupling, lam * (q - 1)**2 + H_test]])
    weight = np.linalg.eigh(m)[1][1, 0]**2
    assert abs(weight - q) < 1e-3  # limited by grid spacing 2e-4
coupled_barrier = {}
for name, energy in radicals.items():
    H_dia = brentq(lambda h: coupled(h)[1] - energy, -1.62, 0.0, xtol=1e-7)
    coupled_barrier[name] = coupled(H_dia)[0]
    assert coupled_barrier[name] < barrier_formula(energy, E0)

# --- zero-point energy of the C-H stretch (upper estimate of its loss)
mass_CH = 12.011 * 1.008 / (12.011 + 1.008) * const.atomic_mass
k_SI = k_stretch * EV / 1e-18
zero_point = 0.5 * const.hbar * np.sqrt(k_SI / mass_CH) / EV

# --- tunnelling through E0*sech^2 with a given barrier quantum
quantum = 0.18


def twice_action(E):
    return 4 * np.pi * np.sqrt(E0) * (np.sqrt(E0) - np.sqrt(E)) / quantum


for E in (0.1, 0.3, 0.45):
    turn = np.arccosh(np.sqrt(E0 / E))
    # substitution u = turn*sin(t) removes the square-root end points
    area = quad(lambda t: np.sqrt(max(
        E0 / np.cosh(turn * np.sin(t))**2 - E, 0.0))
        * turn * np.cos(t), -np.pi / 2, np.pi / 2)[0]
    assert abs(4 * np.sqrt(E0) / quantum * area - twice_action(E)) < 1e-5


def thermal_flux(E):
    return np.exp(-(E - E0) / kT) / (1 + np.exp(twice_action(E))) / kT


kappa = (quad(thermal_flux, 0, E0, limit=200)[0]
         + quad(thermal_flux, E0, E0 + 40 * kT, limit=200)[0])
assert kappa > 1

# --- printed numbers
to_kJ = EV * const.N_A / 1000
print(f"curvature k = {curvature:.0f} eV/nm^2, distance d = {distance} nm")
print(f"intrinsic barrier E0 = {E0:.3f} eV = {E0 * to_kJ:.1f} kJ/mol")
print(f"limit of validity |H| = 4 E0 = {4 * E0:.2f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"slope at H = 0, from root search: {slope_neutral:.4f}")
reference = crossing(radicals["O"])[1]
for name, H in radicals.items():
    x, forward, reverse = crossing(H)
    print(f"radical {name}: reaction energy H = {H:.1f} eV")
    print(f"  crossing x* = {x:.5f} nm, slope x*/d = {x / distance:.4f}")
    print(f"  barrier = {forward:.4f} eV = {forward * to_kJ:.1f} kJ/mol")
    print(f"  reverse barrier = {reverse:.4f} eV")
    print(f"  straight line E0 + H/2 = {E0 + H / 2:.4f} eV")
    print(f"  Boltzmann factor = {np.exp(-forward / kT):.2e}, "
          f"relative to O = {np.exp((reference - forward) / kT):.2e}")
    print(f"  barrier with coupling = {coupled_barrier[name]:.4f} eV")
print(f"beyond the limit, H = {H_beyond} eV: formula {beyond_formula:.4f} eV,"
      f" envelope {beyond_true:.4f} eV")
for changed in (E0 - 0.1, E0 + 0.1):
    value = barrier_for_intrinsic(radicals["O"], changed)
    print(f"O barrier if E0 = {changed:.1f} eV: {value:.4f} eV, rate factor "
          f"{np.exp((reference - value) / kT):.3g}")
print(f"curvature ratio k2/k1 = {ratio}: slope at H=0 = {slope_unequal:.4f}")
print(f"stiff diabats: k = {k_stretch:.0f} eV/nm^2, "
      f"crossing height = {E_cross:.4f} eV")
print(f"coupling W giving the same E0 = {coupling:.4f} eV")
print(f"coupled slope against diabatic H = {slope_diabatic:.4f}")
print(f"coupled slope against actual energy = {slope_actual:.4f}")
print(f"C-H stretch zero-point energy = {zero_point:.3f} eV")
print(f"barrier quantum for tunnelling = {quantum} eV")
print(f"tunnelling factor at H = 0, {temperature:.0f} K = {kappa:.1f}")
print(f"equivalent barrier lowering = {kT * np.log(kappa):.3f} eV")
print("verified")
```

Running it gives:

```
curvature k = 1600 eV/nm^2, distance d = 0.05 nm
intrinsic barrier E0 = 0.500 eV = 48.2 kJ/mol
limit of validity |H| = 4 E0 = 2.00 eV
temperature = 300 K, kT = 0.02585 eV
slope at H = 0, from root search: 0.5000
radical O: reaction energy H = -0.1 eV
  crossing x* = 0.02375 nm, slope x*/d = 0.4750
  barrier = 0.4512 eV = 43.5 kJ/mol
  reverse barrier = 0.5513 eV
  straight line E0 + H/2 = 0.4500 eV
  Boltzmann factor = 2.63e-08, relative to O = 1.00e+00
  barrier with coupling = 0.4510 eV
radical H: reaction energy H = -0.2 eV
  crossing x* = 0.02250 nm, slope x*/d = 0.4500
  barrier = 0.4050 eV = 39.1 kJ/mol
  reverse barrier = 0.6050 eV
  straight line E0 + H/2 = 0.4000 eV
  Boltzmann factor = 1.57e-07, relative to O = 5.98e+00
  barrier with coupling = 0.4042 eV
radical OH: reaction energy H = -0.8 eV
  crossing x* = 0.01500 nm, slope x*/d = 0.3000
  barrier = 0.1800 eV = 17.4 kJ/mol
  reverse barrier = 0.9800 eV
  straight line E0 + H/2 = 0.1000 eV
  Boltzmann factor = 9.47e-04, relative to O = 3.60e+04
  barrier with coupling = 0.1678 eV
radical F: reaction energy H = -1.5 eV
  crossing x* = 0.00625 nm, slope x*/d = 0.1250
  barrier = 0.0313 eV = 3.0 kJ/mol
  reverse barrier = 1.5312 eV
  straight line E0 + H/2 = -0.2500 eV
  Boltzmann factor = 2.99e-01, relative to O = 1.14e+07
  barrier with coupling = 0.0057 eV
beyond the limit, H = -2.4 eV: formula 0.0200 eV, envelope 0.0000 eV
O barrier if E0 = 0.4 eV: 0.3516 eV, rate factor 47.3
O barrier if E0 = 0.6 eV: 0.5510 eV, rate factor 0.0211
curvature ratio k2/k1 = 1.6: slope at H=0 = 0.4415
stiff diabats: k = 3000 eV/nm^2, crossing height = 0.9375 eV
coupling W giving the same E0 = 0.5057 eV
coupled slope against diabatic H = 0.4815
coupled slope against actual energy = 0.5000
C-H stretch zero-point energy = 0.184 eV
barrier quantum for tunnelling = 0.18 eV
tunnelling factor at H = 0, 300 K = 11.2
equivalent barrier lowering = 0.062 eV
verified
```
